# Transfer Length from the End and Front Resistances of a Contact: test program

```python
"""Contact end resistance over contact front resistance equals sech(d/LT).

A metal contact (length d, width W) lies on a thin conducting layer.
  sheet_under : sheet resistance of the layer beneath the metal (ohm/sq)
  sheet_gap   : sheet resistance of the layer between contacts (ohm/sq)
  rho_c       : specific contact resistance (ohm um^2)
  LT          : transfer length sqrt(rho_c/sheet_under) (um)
  front, end  : layer potential at the entry edge and at the far edge of the
                contact, relative to the metal, per unit current (ohm)
Claim: end/front = 1/cosh(d/LT), so LT = d/arccosh(front/end).
Resistor networks built from the material parameters provide the terminal
resistances; the extraction uses only those and the geometry.
Lengths are in um inside the program.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_bvp
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# Example: silicide on heavily doped n-type silicon, rough typical values
rho_cm2 = 1e-8                 # ohm cm^2
rho_c = rho_cm2 * 1e8          # ohm um^2
sheet_under, sheet_gap = 150.0, 100.0
d, W = 0.120, 1.0
gap_a, gap_b = 0.200, 0.400
current = 1e-4                 # A
temperature = 300.0            # K
depth = 0.030                  # layer depth for the two-dimensional check
sheet_metal = 2.0              # ohm/sq
gap_error = 0.010


def node_voltages(size, edges, inject, sink):
    """Node voltages of a resistor network; edges are (node, node, ohm)."""
    edges = np.asarray(edges, dtype=float)
    a, b = edges[:, 0].astype(int), edges[:, 1].astype(int)
    g = 1.0 / edges[:, 2]
    rows = np.concatenate([a, b, a, b])
    cols = np.concatenate([a, b, b, a])
    vals = np.concatenate([g, g, -g, -g])
    lap = coo_matrix((vals, (rows, cols)), shape=(size, size)).tocsr()
    source = np.zeros(size)
    for node, amount in inject.items():
        source[node] += amount
    keep = np.delete(np.arange(size), sink)
    v = np.zeros(size)
    v[keep] = spsolve(lap[keep][:, keep].tocsc(), source[keep])
    return v


def contact_ladder(left, right, first, metal, under, rho, length):
    """Layer beneath one contact, cut into cells that each tap the metal."""
    n = len(metal)
    h = length / n
    edges = [(left, first, under * h / 2 / W),
             (first + n - 1, right, under * h / 2 / W)]
    edges += [(first + k, metal[k], rho / (h * W)) for k in range(n)]
    edges += [(first + k, first + k + 1, under * h / W) for k in range(n - 1)]
    return edges


def three_contacts(under, gap_sheet, rho, length, ga, gb, n=240):
    """Terminal measurements on three equal contacts in a row."""
    edges = [(4, 5, gap_sheet * ga / W), (6, 7, gap_sheet * gb / W)]
    for c in range(3):
        edges += contact_ladder(3 + 2 * c, 4 + 2 * c, 9 + c * n, [c] * n,
                                under, rho, length)
    size = 9 + 3 * n
    v12 = node_voltages(size, edges, {0: 1.0}, 1)
    v23 = node_voltages(size, edges, {1: 1.0}, 2)
    v13 = node_voltages(size, edges, {0: 1.0}, 2)
    return {"R12": v12[0], "R23": v23[1], "R13": v13[0], "end": v12[2],
            "edge": v12[5], "profile": v12[9 + n:9 + 2 * n]}


def transfer_length(front, end, length):
    return length / np.arccosh(front / end)


def extract(m, length, ga, gb):
    """Everything that follows from terminal data and geometry alone."""
    gap_sheet = (m["R23"] - m["R12"]) * W / (gb - ga)
    front = (m["R12"] - gap_sheet * ga / W) / 2
    lt = transfer_length(front, m["end"], length)
    rho = front * W * lt * np.tanh(length / lt)
    return {"front": front, "gap_sheet": gap_sheet, "LT": lt, "rho": rho,
            "under": rho / lt**2, "false": front * W / gap_sheet}


# The extraction must recover parameters it was never given
cases = [(150.0, 100.0, 1.0, 0.12), (60.0, 100.0, 1.0, 0.05),
         (400.0, 90.0, 0.5, 0.12), (100.0, 100.0, 4.0, 0.30)]
worst = 0.0
for under, gs, rho, length in cases:
    m = three_contacts(under, gs, rho, length, gap_a, gap_b)
    x = extract(m, length, gap_a, gap_b)
    lt = np.sqrt(rho / under)
    u_case = length / lt
    errors = [x["LT"] / lt - 1, x["rho"] / rho - 1, x["under"] / under - 1,
              m["end"] / m["edge"] * np.cosh(u_case) - 1,
              x["false"] / (lt * under / gs / np.tanh(u_case)) - 1]
    worst = max(worst, np.max(np.abs(errors)))
assert worst < 1e-3, worst     # limited by the finite cell length

# The worked example
LT = np.sqrt(rho_c / sheet_under)
u = d / LT
scale = np.sqrt(sheet_under * rho_c) / W
meas = three_contacts(sheet_under, sheet_gap, rho_c, d, gap_a, gap_b)
res = extract(meas, d, gap_a, gap_b)
ratio = meas["end"] / res["front"]
assert abs(res["front"] / (scale / np.tanh(u)) - 1) < 1e-4
assert abs(meas["end"] / (scale / np.sinh(u)) - 1) < 1e-4
cells = len(meas["profile"])
x_mid = (np.arange(cells) + 0.5) * d / cells
profile = scale * np.cosh((d - x_mid) / LT) / np.sinh(u)
assert np.max(np.abs(meas["profile"] / profile - 1)) < 1e-4
end_second = (meas["R12"] + meas["R23"] - meas["R13"]) / 2
assert abs(end_second / meas["end"] - 1) < 1e-6

# Error propagation and best contact length for a fixed absolute ratio error


def sensitivity(w, step=1e-5):
    """Relative change of LT per absolute change of the ratio."""
    r = 1 / np.cosh(w)
    up = transfer_length(1.0, r + step, w)
    down = transfer_length(1.0, r - step, w)
    return (up - down) / (2 * step)


gain = 1 / (u * np.tanh(u))
assert abs(sensitivity(u) / np.cosh(u) / gain - 1) < 1e-4
best = brentq(lambda w: 2 * np.tanh(w) - 1 / w - 1 / np.tanh(w), 0.5, 4.0)
found = minimize_scalar(sensitivity, bounds=(0.5, 4.0), method="bounded")
assert abs(found.x - best) < 5e-3

# Finite depth: two-dimensional conduction, contact on the top surface
hx, ny = 0.001, 20
hy = depth / ny
n_lead, n_con = 120, int(round(d / hx))
nx = 2 * n_lead + n_con
under_metal = np.zeros(nx, dtype=bool)
under_metal[n_lead:n_lead + n_con] = True
bulk = np.where(under_metal, sheet_under, sheet_gap) * depth
index = np.arange(nx * ny).reshape(nx, ny)
metal_node = nx * ny
r_side = hx * (bulk[:-1] + bulk[1:]) / 2 / (hy * W)
r_down = hy * bulk / (hx * W)
r_top = (rho_c + bulk[under_metal] * hy / 2) / (hx * W)
side = np.column_stack([index[:-1].ravel(), index[1:].ravel(),
                        np.repeat(r_side, ny)])
down = np.column_stack([index[:, :-1].ravel(), index[:, 1:].ravel(),
                        np.repeat(r_down, ny - 1)])
top = np.column_stack([index[under_metal, 0], np.full(n_con, metal_node),
                       r_top])
v = node_voltages(nx * ny + 1, np.vstack([side, down, top]),
                  {int(k): 1.0 / ny for k in index[0]}, metal_node)
front_2d = v[index[0]].mean() - sheet_gap * (n_lead - 0.5) * hx / W
end_2d = v[index[-1]].mean()
shift_depth = transfer_length(front_2d, end_2d, d) / LT - 1
shift_depth_formula = np.sqrt(LT**2 + depth**2 / 3) / LT - 1
# the formula is leading order and needs depth well below d as well as LT;
# edge layers change the shift by a fraction of order depth/d
assert abs(shift_depth / shift_depth_formula - 1) < 0.2

# Metal with resistance, current drawn and voltage sensed at one metal edge
n = 240
metal = list(range(n + 2, 2 * n + 2))
edges = contact_ladder(0, 1, 2, metal, sheet_under, rho_c, d)
edges += [(metal[k], metal[k + 1], sheet_metal * d / n / W)
          for k in range(n - 1)]
shift_metal = []
for tap in (metal[0], metal[-1]):
    v = node_voltages(2 * n + 2, edges, {0: 1.0}, tap)
    shift_metal.append(transfer_length(v[0], v[1], d) / LT - 1)
assert max(np.abs(shift_metal)) < 0.05

# Rectifying interface, J = (VT/rho_c)(exp(V/VT) - 1), both directions;
# front and end are read on one contact, not by the three-contact procedure
v_thermal = constants.k * temperature / constants.e
strength = current * scale / v_thermal
shift_diode = []
for sign in (1, -1):
    a = sign * strength
    s = np.linspace(0, u, 60)
    guess = np.vstack([np.cosh(u - s), np.sinh(u - s)]) / np.sinh(u)
    sol = solve_bvp(lambda t, y: np.vstack([-y[1], -np.expm1(a * y[0]) / a]),
                    lambda p, q: np.array([p[1] - 1, q[1]]),
                    s, guess, tol=1e-8, max_nodes=20000)
    assert sol.success
    shift_diode.append(
        transfer_length(sol.y[0, 0], sol.y[0, -1], d) / LT - 1)
mean_diode = sum(shift_diode) / 2
assert shift_diode[0] * shift_diode[1] < 0
assert abs(mean_diode) < 0.2 * abs(shift_diode[0])

# Gaps longer than believed
wrong = three_contacts(sheet_under, sheet_gap, rho_c, d,
                       gap_a + gap_error, gap_b + gap_error)
res_wrong = extract(wrong, d, gap_a, gap_b)
shift_gap = res_wrong["LT"] / LT - 1

print("INPUTS (rough typical values)")
print(f"specific contact resistance      {rho_cm2:.1e} ohm cm^2")
print(f"same in micrometre units         {rho_c:.3f} ohm um^2")
print(f"sheet resistance under metal     {sheet_under:.1f} ohm/sq")
print(f"sheet resistance in gaps         {sheet_gap:.1f} ohm/sq")
print(f"contact length                   {d*1e3:.1f} nm")
print(f"contact width                    {W:.2f} um")
print(f"gaps                             {gap_a*1e3:.0f}, {gap_b*1e3:.0f} nm")
print(f"current                          {current*1e3:.2f} mA")
print(f"temperature                      {temperature:.0f} K")
print("FORMULAS")
print(f"transfer length from parameters  {LT*1e3:.2f} nm")
print(f"contact length/transfer length   {u:.4f}")
print(f"sqrt(sheet*rho_c)/width          {scale:.3f} ohm")
print(f"front resistance, formula        {scale/np.tanh(u):.3f} ohm")
print(f"end resistance, formula          {scale/np.sinh(u):.3f} ohm")
print(f"sech(length/transfer length)     {1/np.cosh(u):.4f}")
print("SIMULATED MEASUREMENT (resistor network)")
print(f"R12                              {meas['R12']:.3f} ohm")
print(f"R23                              {meas['R23']:.3f} ohm")
print(f"R13, middle contact floating     {meas['R13']:.3f} ohm")
print(f"extracted gap sheet resistance   {res['gap_sheet']:.2f} ohm/sq")
print(f"extracted front resistance       {res['front']:.3f} ohm")
print(f"end resistance, voltmeter        {meas['end']:.3f} ohm")
print(f"end resistance, (R12+R23-R13)/2  {end_second:.3f} ohm")
print(f"end/front                        {ratio:.4f}")
print(f"extracted transfer length        {res['LT']*1e3:.2f} nm")
print(f"extracted rho_c                  {res['rho']*1e-8:.3e} ohm cm^2")
print(f"extracted sheet under metal      {res['under']:.2f} ohm/sq")
print(f"false length from intercept      {res['false']*1e3:.2f} nm")
print(f"worst relative error, all cases  {worst:.1e}")
print("ERRORS AND NEGLECTED EFFECTS (shift of extracted transfer length)")
print(f"ratio error of 1 percent gives   {gain:.3f} percent")
print(f"best length/transfer length      {best:.3f}")
print(f"layer depth assumed              {depth*1e3:.0f} nm")
print(f"finite depth, 2D calculation     {100*shift_depth:+.2f} percent")
print(f"finite depth, leading formula    {100*shift_depth_formula:+.2f} percent")
print(f"metal sheet resistance assumed   {sheet_metal:.1f} ohm/sq")
print(f"metal tapped at entry edge       {100*shift_metal[0]:+.2f} percent")
print(f"metal tapped at far edge         {100*shift_metal[1]:+.2f} percent")
print(f"interface voltage at entry edge  {current*res['front']*1e3:.3f} mV")
print(f"thermal voltage                  {v_thermal*1e3:.2f} mV")
print(f"rectifying, forward current      {100*shift_diode[0]:+.3f} percent")
print(f"rectifying, reverse current      {100*shift_diode[1]:+.3f} percent")
print(f"rectifying, mean of both         {100*mean_diode:+.4f} percent")
print(f"gap length error assumed         {gap_error*1e3:.0f} nm")
print(f"front resistance with gap error  {res_wrong['front']:.3f} ohm")
print(f"gap length error                 {100*shift_gap:+.2f} percent")
print("finished without a failed check")
```

Output:

```
INPUTS (rough typical values)
specific contact resistance      1.0e-08 ohm cm^2
same in micrometre units         1.000 ohm um^2
sheet resistance under metal     150.0 ohm/sq
sheet resistance in gaps         100.0 ohm/sq
contact length                   120.0 nm
contact width                    1.00 um
gaps                             200, 400 nm
current                          0.10 mA
temperature                      300 K
FORMULAS
transfer length from parameters  81.65 nm
contact length/transfer length   1.4697
sqrt(sheet*rho_c)/width          12.247 ohm
front resistance, formula        13.616 ohm
end resistance, formula          5.948 ohm
sech(length/transfer length)     0.4369
SIMULATED MEASUREMENT (resistor network)
R12                              47.231 ohm
R23                              67.231 ohm
R13, middle contact floating     102.566 ohm
extracted gap sheet resistance   100.00 ohm/sq
extracted front resistance       13.616 ohm
end resistance, voltmeter        5.948 ohm
end resistance, (R12+R23-R13)/2  5.948 ohm
end/front                        0.4369
extracted transfer length        81.65 nm
extracted rho_c                  1.000e-08 ohm cm^2
extracted sheet under metal      150.00 ohm/sq
false length from intercept      136.16 nm
worst relative error, all cases  3.3e-05
ERRORS AND NEGLECTED EFFECTS (shift of extracted transfer length)
ratio error of 1 percent gives   0.756 percent
best length/transfer length      1.463
layer depth assumed              30 nm
finite depth, 2D calculation     +2.09 percent
finite depth, leading formula    +2.23 percent
metal sheet resistance assumed   2.0 ohm/sq
metal tapped at entry edge       +0.63 percent
metal tapped at far edge         +0.43 percent
interface voltage at entry edge  1.362 mV
thermal voltage                  25.85 mV
rectifying, forward current      -0.687 percent
rectifying, reverse current      +0.715 percent
rectifying, mean of both         +0.0137 percent
gap length error assumed         10 nm
front resistance with gap error  14.116 ohm
gap length error                 -2.64 percent
finished without a failed check
```
